# Atom-surface dispersion: the C3 coefficient and the Zaremba-Kohn reference plane: a program that tests the result

```python
# Result under test (Hartree atomic units, Gaussian electrostatics):
#   an atom at height z outside a solid filling z < 0 has the energy
#   E(z) = -C3/(z - z0)^3 + O(z^-5),
#   C3 = (1/4 pi) Int alpha(i xi) g0(i xi) dxi,   g0 = (eps - 1)/(eps + 1),
#   z0 = Int alpha g0 D dxi / Int alpha g0 dxi,
#   D  = (eps*d_perp + d_par)/(eps + 1).
# alpha: atomic polarizability; eps: bulk dielectric function;
# d_perp, d_par: centroids of the surface steps of E_z and D_x;
# g(q): reflection factor, exp(qz) is reflected as -g exp(-qz).
import numpy as np
from scipy.integrate import quad, dblquad, solve_ivp
from scipy import constants as const

alpha0, w_atom = 10.0, 0.5      # static polarizability, oscillator frequency
w_plasma, width = 0.5, 0.4      # bulk plasma frequency, width of density edge
w_surface = w_plasma / np.sqrt(2.0)


def alpha(xi):
    return alpha0 * w_atom**2 / (w_atom**2 + xi**2)


def eps_bulk(xi):
    return 1.0 + w_plasma**2 / xi**2


def g_zero(eps):
    return (eps - 1.0) / (eps + 1.0)


def plane(eps, d_perp, d_par):
    return (eps * d_perp + d_par) / (eps + 1.0)


def plane_graded(xi):
    eps = eps_bulk(xi)
    return plane(eps, width * np.log(eps), 0.0)


def eps_profile(z, xi):
    return 1.0 + w_plasma**2 / (xi**2 * (1.0 + np.exp(z / width)))


def metal_integrand(xi):
    # g0 written without the division by xi^2
    return alpha(xi) * w_plasma**2 / (w_plasma**2 + 2.0 * xi**2)


total = quad(metal_integrand, 0, np.inf, epsabs=1e-11, limit=300)[0]
C3 = total / (4.0 * np.pi)
moment = quad(lambda x: metal_integrand(x) * plane_graded(x), 0, 1, limit=300)[0]
moment += quad(lambda x: metal_integrand(x) * plane_graded(x), 1, np.inf,
               limit=300)[0]
z0 = moment / total
C3_closed = alpha0 * w_atom * w_surface / (8.0 * (w_atom + w_surface))
assert abs(C3 / C3_closed - 1.0) < 1e-7


# --- C3 from the zero-point energy of atom and surface plasmon -------------
def zero_point_shift(w1, w2, strength):
    off = strength * w1 * w2
    squares = np.linalg.eigvalsh(np.array([[w1**2, off], [off, w2**2]]))
    return 0.5 * (np.sum(np.sqrt(squares)) - w1 - w2)


def image_field(z, direction):
    # field at the atom, per unit dipole, of the image charges in a conductor
    h = 1e-2 * z
    field = 0.0
    for sign in (1.0, -1.0):
        source = np.array([0.0, 0.0, z])
        source[direction] += sign * h / 2.0
        image = source * np.array([1.0, 1.0, -1.0])
        sep = np.array([0.0, 0.0, z]) - image
        field += -sign * sep[direction] / np.linalg.norm(sep)**3
    return field / h


z_test = 40.0
field_perp, field_par = image_field(z_test, 2), image_field(z_test, 0)
E_modes = sum(zero_point_shift(w_atom, w_surface, np.sqrt(alpha0 * f))
              for f in (field_perp, field_par, field_par))
assert abs(E_modes / (-C3 / z_test**3) - 1.0) < 1e-3

# --- dilute layered solid: sum over atom pairs -----------------------------
alpha_host, w_host, density = 5.0, 0.7, 1e-5
R = 30.0
C6 = -R**6 * sum(zero_point_shift(w_atom, w_host,
                                  np.sqrt(alpha0 * alpha_host) * t / R**3)
                 for t in (1.0, 1.0, -2.0))


def eps_dilute(xi, n):
    return 1 + 4 * np.pi * n * alpha_host * w_host**2 / (w_host**2 + xi**2)


C3_dilute = quad(lambda x: 1e4 * alpha(x) * g_zero(eps_dilute(x, density)),
                 0, np.inf)[0] / (4e4 * np.pi)
layer, z_far = 4.0, 200.0       # layer of half density on top of the solid


def pair_kernel(rho, s):        # lengths in units of z_far
    return 2.0 * np.pi * rho / (rho**2 + s**2)**3


sum_solid = dblquad(pair_kernel, 1.0, np.inf, 0.0, np.inf)[0]
sum_layer = dblquad(pair_kernel, 1.0 - layer / z_far, 1.0, 0.0, np.inf)[0]
E_pairs = -density * C6 / z_far**3 * (sum_solid + 0.5 * sum_layer)
e_b, e_l = eps_dilute(0.0, density), eps_dilute(0.0, density / 2)
z0_dilute = plane(e_b, layer * (1 - 1 / e_l) / (1 - 1 / e_b),
                  layer * (e_l - 1) / (e_b - 1))
# tolerance: finite density and the z^-5 term, each below 1e-3
assert abs(E_pairs / (-C3_dilute / (z_far - z0_dilute)**3) - 1.0) < 2e-3
assert abs(C3_dilute / (np.pi * density * C6 / 6.0) - 1.0) < 1e-3


# --- the plane D from Poisson's equation with a graded eps(z) --------------
def reflection_poisson(profile, q, left=-15.0, right=25.0):
    def rhs(z, y):
        e = profile(z)
        return [y[1] / e, q * q * e * y[0]]
    sol = solve_ivp(rhs, (left, right), [1.0, q * profile(left)],
                    method="DOP853", rtol=1e-11, atol=1e-13, max_step=0.5)
    phi, flux = sol.y[0, -1], sol.y[1, -1] / q
    return np.exp(2 * q * right) * (flux - phi) / (flux + phi)


def step_centroid(func):
    z = np.linspace(-20.0, 30.0, 100001)
    f = func(z)
    return np.sum(0.5 * (z[1:] + z[:-1]) * np.diff(f)) / (f[-1] - f[0])


def plane_from_reflection(g_of_q, g0, q=1e-3):
    def slope(k):
        return (g_of_q(k) / g0 - 1.0) / (2.0 * k)
    return 2.0 * slope(q) - slope(2.0 * q)


def bumpy(z):
    return 1 + 3 / (1 + np.exp(z / 0.5)) + 1.5 * np.exp(-(z - 1.0)**2)


bump_par = step_centroid(bumpy)
bump_perp = step_centroid(lambda z: 1.0 / bumpy(z))
D_bump = plane(4.0, bump_perp, bump_par)
D_bump_num = plane_from_reflection(lambda q: reflection_poisson(bumpy, q),
                                   g_zero(4.0))
assert abs(bump_par - bump_perp) > 0.1
assert abs(D_bump_num - D_bump) < 2e-4

# --- the plane D for a nonlocal (hydrodynamic) metal with a hard wall ------
beta, xi_h = 0.5, 0.3           # pressure-wave speed, imaginary frequency


def reflection_hydro(q):
    kappa = np.sqrt(q**2 + (w_plasma**2 + xi_h**2) / beta**2)
    # unknowns: Laplace part, charged part, g; rows: potential, field, no flow
    m = np.array([[1.0, 1.0, 1.0],
                  [1.0, kappa / q, -1.0],
                  [q, -(xi_h / w_plasma)**2 * kappa, 0.0]])
    return np.linalg.solve(m, np.array([1.0, 1.0, 0.0]))[2]


d_hydro = -beta / np.sqrt(w_plasma**2 + xi_h**2)
D_hydro = plane(eps_bulk(xi_h), d_hydro, 0.0)
D_hydro_num = plane_from_reflection(reflection_hydro, g_zero(eps_bulk(xi_h)))
assert abs(D_hydro_num - D_hydro) < 1e-4

# --- graded jellium: centroids of the Fermi-shaped edge --------------------
for xi in (0.1, 0.3, 1.0):
    d_num = step_centroid(lambda z: 1.0 / eps_profile(z, xi))
    assert abs(d_num - width * np.log(eps_bulk(xi))) < 1e-5
    assert abs(step_centroid(lambda z: eps_profile(z, xi))) < 1e-5


# --- unretarded dipole energy of the graded metal from g(q, i xi) ----------
# The density tail never ends, so g is infinite for q > 1/(2*width) = 1.25/bohr
# and the integral over all q diverges. The quadrature samples only smaller q;
# the omitted waves are negligible once the tail is cut off before the atom.
def reflection_graded(q, xi, layers=8000):
    # Y = eps*phi'/(q*phi) is carried exactly through thin uniform layers;
    # every term is positive, so the recursion is stable at any frequency
    left, right = -20.0 * width, 50.0 * width
    h = (right - left) / layers
    tanh_qh = np.tanh(q * h)
    Y = eps_bulk(xi) + 0.0 * q
    for i in range(layers):
        e = eps_profile(left + (i + 0.5) * h, xi)
        Y = e * (Y + e * tanh_qh) / (e + Y * tanh_qh)
    return np.exp(2.0 * q * right) * (Y - 1.0) / (Y + 1.0)


for xi_c, q_c in ((0.3, 0.2), (0.001, 0.1)):
    g_direct = reflection_poisson(lambda z: eps_profile(z, xi_c), q_c,
                                  right=15.0)
    g_layers = reflection_graded(np.array([[q_c]]), np.array([[xi_c]]))[0, 0]
    assert abs(g_layers / g_direct - 1.0) < 1e-6

x, wx = np.polynomial.legendre.leggauss(60)
xi_grid = w_atom * (1 + x) / (1 - x)
xi_weight = wx * 2.0 * w_atom / (1 - x)**2
t, wt = np.polynomial.laguerre.laggauss(8)
heights = np.array([15.0, 20.0, 40.0, 80.0, 160.0])
q_all = np.concatenate([t / (2.0 * z) for z in heights])[None, :]
g_all = reflection_graded(q_all, xi_grid[:, None])
g_all = g_all.reshape(len(xi_grid), len(heights), len(t))
inner = np.sum(wt * t**2 * g_all, axis=2) / (8.0 * heights**3)
E_full = -np.sum((xi_weight * alpha(xi_grid))[:, None] * inner, axis=0) / np.pi

# C3 and z0 on the same frequency grid, so that their grid errors cancel;
# at 15 bohr the full energy keeps an error of about 0.1% from low frequencies
weight = xi_weight * metal_integrand(xi_grid)
C3_grid = np.sum(weight) / (4.0 * np.pi)
z0_grid = np.sum(weight * plane_graded(xi_grid)) / np.sum(weight)
assert abs(C3_grid / C3 - 1.0) < 1e-6 and abs(z0_grid / z0 - 1.0) < 1e-3
E_plain = -C3_grid / heights**3
E_shift = -C3_grid / (heights - z0_grid)**3
dev_plain = E_plain / E_full - 1.0
dev_shift = E_shift / E_full - 1.0
ratio_plain = dev_plain[3] / dev_plain[4]
ratio_shift = dev_shift[3] / dev_shift[4]
assert 1.9 < ratio_plain < 2.1      # relative error 1/z without the plane
assert 3.5 < ratio_shift < 4.5      # relative error 1/z^2 with the plane
assert np.all(np.abs(dev_shift) < np.abs(dev_plain))

bohr_A = const.physical_constants["Bohr radius"][0] * 1e10
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
print(f"atom: alpha0 = {alpha0:.1f} bohr^3, frequency = {w_atom:.2f} hartree")
print(f"metal: plasma frequency = {w_plasma:.2f} hartree, "
      f"edge width a = {width:.2f} bohr")
print(f"surface plasmon frequency = {w_surface:.5f} hartree")
print(f"C3 by quadrature = {C3:.6f} hartree bohr^3")
print(f"C3 closed form   = {C3_closed:.6f} hartree bohr^3")
print(f"C3 converted     = {C3 * hartree_eV * bohr_A**3:.4f} eV angstrom^3")
print(f"z0 = {z0:.3f} bohr = {z0 * bohr_A:.3f} angstrom")
print(f"retardation length c/w_atom = {1 / (const.alpha * w_atom):.0f} bohr")
print("graded metal: xi (hartree), eps, g0, d_perp (bohr), D (bohr)")
for xi in (0.1, 0.3, 1.0):
    e = eps_bulk(xi)
    print(f"  {xi:.1f}  {e:.4f}  {g_zero(e):.4f}  "
          f"{width * np.log(e):.4f}  {plane_graded(xi):.4f}")
print("z (bohr), E full, E unshifted, E shifted (microhartree), errors (%)")
for i in range(4):
    print(f"  {heights[i]:.0f}  {E_full[i] * 1e6:.4f}  "
          f"{E_plain[i] * 1e6:.4f}  {E_shift[i] * 1e6:.4f}  "
          f"{100 * dev_plain[i]:.3f}  {100 * dev_shift[i]:.3f}")
print(f"error ratio 80 to 160 bohr, unshifted = {ratio_plain:.3f}")
print(f"error ratio 80 to 160 bohr, shifted   = {ratio_shift:.3f}")
print(f"zero-point test at {z_test:.0f} bohr: modes {E_modes * 1e6:.5f}, "
      f"-C3/z^3 {-C3 / z_test**3 * 1e6:.5f} microhartree")
print(f"dilute solid: C6 = {C6:.4f} hartree bohr^6, "
      f"z0 = {z0_dilute:.4f} bohr")
print(f"dilute solid: C3 = {C3_dilute:.5e}, pi n C6/6 = "
      f"{np.pi * density * C6 / 6:.5e} hartree bohr^3")
print(f"bumpy dielectric: d_perp = {bump_perp:.4f}, d_par = {bump_par:.4f} bohr")
print(f"bumpy dielectric: D formula = {D_bump:.5f}, "
      f"from Poisson = {D_bump_num:.5f} bohr")
print(f"hydrodynamic metal, xi = {xi_h:.1f} hartree, beta = {beta:.1f} a.u.: "
      f"d_perp = {d_hydro:.4f} bohr")
print(f"hydrodynamic metal: D formula = {D_hydro:.5f}, "
      f"from g(q) = {D_hydro_num:.5f} bohr")
print("tests ok")
```

Output:

```
atom: alpha0 = 10.0 bohr^3, frequency = 0.50 hartree
metal: plasma frequency = 0.50 hartree, edge width a = 0.40 bohr
surface plasmon frequency = 0.35355 hartree
C3 by quadrature = 0.258883 hartree bohr^3
C3 closed form   = 0.258883 hartree bohr^3
C3 converted     = 1.0439 eV angstrom^3
z0 = 1.002 bohr = 0.530 angstrom
retardation length c/w_atom = 274 bohr
graded metal: xi (hartree), eps, g0, d_perp (bohr), D (bohr)
  0.1  26.0000  0.9259  1.3032  1.2550
  0.3  3.7778  0.5814  0.5317  0.4204
  1.0  1.2500  0.1111  0.0893  0.0496
z (bohr), E full, E unshifted, E shifted (microhartree), errors (%)
  15  -98.0082  -76.7062  -94.3782  -21.735  -3.704
  20  -38.4835  -32.3604  -37.7533  -15.911  -1.897
  40  -4.3833  -4.0451  -4.3648  -7.716  -0.421
  80  -0.5256  -0.5056  -0.5251  -3.805  -0.100
error ratio 80 to 160 bohr, unshifted = 2.013
error ratio 80 to 160 bohr, shifted   = 4.102
zero-point test at 40 bohr: modes -4.04510, -C3/z^3 -4.04505 microhartree
dilute solid: C6 = 21.8750 hartree bohr^6, z0 = 2.0003 bohr
dilute solid: C3 = 1.14509e-04, pi n C6/6 = 1.14537e-04 hartree bohr^3
bumpy dielectric: d_perp = 1.7751, d_par = 0.8862 bohr
bumpy dielectric: D formula = 1.59735, from Poisson = 1.59734 bohr
hydrodynamic metal, xi = 0.3 hartree, beta = 0.5 a.u.: d_perp = -0.8575 bohr
hydrodynamic metal: D formula = -0.67802, from g(q) = -0.67802 bohr
tests ok
```
